\section*{Upper or lower? The curvature test at a consolute point}

A consolute point is a critical point of unmixing in a binary mixture. It is called upper if unmixing sets in on cooling through it, and lower if unmixing sets in on heating. The aim is to decide between the two from the enthalpy of the homogeneous mixture. At each prompt marked \textbf{Predict}, cover the lines below it and write down your answer before reading on.

\subsection*{1. Premises and conventions}

Take one mole of a binary mixture at fixed pressure. Let $x$ be the mole fraction of component 2, with $0<x<1$, and let $T>0$ be the absolute temperature. The homogeneous phase has molar Gibbs energy $G(x,T)$, enthalpy $H(x,T)$ and entropy $S(x,T)$. Subscripts denote partial derivatives, so that $G_{xxT}$ is differentiated twice with respect to $x$ and once with respect to $T$. Interfacial energy is left out.

The derivation uses three premises.
\begin{enumerate}
\item $G$ is smooth, meaning that all derivatives used below exist and are continuous.
\item At the consolute point $(x_c,T_c)$, which lies inside the composition range,
\begin{equation}
G_{xx}=0,\qquad G_{xxx}=0,\qquad G_{xxxx}>0. \label{eq:crit}
\end{equation}
\item At that point $G_{xxT}\neq 0$.
\end{enumerate}

Why does the curvature $G_{xx}$ matter? Let a homogeneous phase of composition $x$ split into equal amounts of two phases with compositions $x+\delta$ and $x-\delta$. The mean composition is unchanged. Taylor expansion gives the change in Gibbs energy,
\begin{equation}
\tfrac12\left[G(x+\delta,T)+G(x-\delta,T)\right]-G(x,T)=\tfrac12 G_{xx}\,\delta^2+O(\delta^4), \label{eq:split}
\end{equation}
because the odd terms cancel. If $G_{xx}<0$, a sufficiently small split lowers the Gibbs energy, and the homogeneous phase is unstable. If $G_{xx}>0$ throughout an interval of compositions, $G$ is strictly convex there, and every split into different compositions within that interval raises the Gibbs energy.

This gives the two names a precise local meaning. The point is \emph{upper} if, just above $T_c$, $G_{xx}>0$ on a whole interval around $x_c$, while just below $T_c$, $G_{xx}<0$ at $x_c$. It is \emph{lower} if the same statement holds with ``above'' and ``below'' exchanged.

\subsection*{2. From curvature to enthalpy}

\textbf{Predict.} Heating changes $G_{xx}$ at the rate $G_{xxT}$. Which thermodynamic function supplies this rate?

At fixed pressure and composition, $G_T=-S$. Differentiate twice with respect to $x$. The order of differentiation may be exchanged because $G$ is smooth, so
\begin{equation}
G_{xxT}=-S_{xx}. \label{eq:entropy}
\end{equation}
The rate is set by the curvature of the entropy. To bring in the enthalpy, start from $G=H-TS$ and differentiate twice with respect to $x$ at fixed $T$:
\begin{equation}
G_{xx}=H_{xx}-T\,S_{xx}. \label{eq:ghs}
\end{equation}

\textbf{Predict.} What does equation \eqref{eq:ghs} become at the consolute point?

The left side vanishes by \eqref{eq:crit}, leaving $H_{xx}=T_cS_{xx}$. Premise 3 and equation \eqref{eq:entropy} ensure that $S_{xx}\neq0$, so we may divide:
\begin{equation}
T_c=\frac{H_{xx}}{S_{xx}}. \label{eq:tc}
\end{equation}
Both curvatures are taken at $(x_c,T_c)$. If they vary with temperature, \eqref{eq:tc} is therefore an equation to be solved for $T_c$. Substituting $S_{xx}=H_{xx}/T_c$ into \eqref{eq:entropy} gives
\begin{equation}
G_{xxT}=-\frac{H_{xx}}{T_c}. \label{eq:key}
\end{equation}

A second route checks the sign. The Gibbs--Helmholtz equation, $\partial(G/T)/\partial T=-H/T^2$ at fixed pressure and composition, becomes after two differentiations with respect to $x$
\begin{equation}
\frac{\partial}{\partial T}\left(\frac{G_{xx}}{T}\right)=-\frac{H_{xx}}{T^2}. \label{eq:gh}
\end{equation}
The left side equals $G_{xxT}/T-G_{xx}/T^2$. At the consolute point the second term is zero, and multiplying by $T_c$ returns \eqref{eq:key}.

\subsection*{3. The shape of the spinodal}

The spinodal is the set of points where $G_{xx}=0$. Since $G_{xxT}\neq0$ at the consolute point, the implicit function theorem says that near this point the spinodal is a single smooth curve $T=T_s(x)$, with $T_s(x_c)=T_c$. Along it,
\begin{equation}
G_{xx}\bigl(x,T_s(x)\bigr)=0. \label{eq:spin}
\end{equation}

\textbf{Predict.} Is the spinodal level or sloping at $x_c$?

Differentiate \eqref{eq:spin} once along the curve:
\begin{equation}
G_{xxx}+G_{xxT}\,T_s'=0. \label{eq:first}
\end{equation}
At the consolute point $G_{xxx}=0$ and $G_{xxT}\neq0$, so $T_s'(x_c)=0$. The curve is level there.

To learn whether it has a top or a bottom, differentiate once more:
\begin{equation}
G_{xxxx}+2G_{xxxT}\,T_s'+G_{xxTT}\,(T_s')^2+G_{xxT}\,T_s''=0. \label{eq:second}
\end{equation}
The two middle terms vanish at $x_c$ because $T_s'=0$ there. Solve for $T_s''$ and insert \eqref{eq:key}:
\begin{equation}
T_s''(x_c)=-\frac{G_{xxxx}}{G_{xxT}}=\frac{T_c\,G_{xxxx}}{H_{xx}}. \label{eq:shape}
\end{equation}
Both $T_c$ and $G_{xxxx}$ are positive. The sign of $H_{xx}$ alone therefore decides whether the spinodal has a local maximum or a local minimum.

\subsection*{4. The criterion}

\textbf{Predict.} Suppose $H_{xx}<0$ at the consolute point. On which side of $T_c$ is the mixture stable?

Equation \eqref{eq:key} gives $G_{xxT}>0$, and by continuity this sign persists in a small box around the point. Equation \eqref{eq:shape} gives $T_s''<0$, so $T_s(x)\le T_c$ on some interval around $x_c$. For $T$ slightly above $T_c$ and $x$ in that interval, integrate upward from the spinodal, where $G_{xx}=0$:
\begin{equation}
G_{xx}(x,T)=\int_{T_s(x)}^{T}G_{xxT}(x,T')\,dT'>0. \label{eq:above}
\end{equation}
The whole interval is locally stable. For $T$ slightly below $T_c$, integrate at the critical composition:
\begin{equation}
G_{xx}(x_c,T)=-\int_{T}^{T_c}G_{xxT}(x_c,T')\,dT'<0. \label{eq:below}
\end{equation}
The mixture is unstable there. These are the two properties that define an upper consolute point.

If $H_{xx}>0$, then $G_{xxT}<0$ in the box and the spinodal has a minimum, so $T_s(x)\ge T_c$ nearby. For $T$ slightly below $T_c$,
\begin{equation}
G_{xx}(x,T)=-\int_T^{T_s(x)}G_{xxT}(x,T')\,dT'>0 , \label{eq:lower}
\end{equation}
while for $T$ slightly above $T_c$ the integral of $G_{xxT}$ from $T_c$ to $T$ at $x=x_c$ is negative. The stable side is now the cold side. Hence
\begin{equation}
\boxed{\;H_{xx}<0:\ \text{upper},\qquad H_{xx}>0:\ \text{lower}.\;} \label{eq:criterion}
\end{equation}

\textbf{Predict.} What must the entropy do to permit a lower point?

By \eqref{eq:tc} and $T_c>0$, the curvatures $S_{xx}$ and $H_{xx}$ have the same sign, so a lower point needs $S_{xx}>0$. Define the excess entropy $S^E$ as the entropy of mixing minus the ideal value $-R[x\ln x+(1-x)\ln(1-x)]$. The entropies of the pure components enter $S$ through a term linear in $x$, which has no curvature. Therefore
\begin{equation}
S_{xx}=-\frac{R}{x(1-x)}+S^E_{xx}. \label{eq:excess}
\end{equation}
A lower point requires $S^E_{xx}>R/[x_c(1-x_c)]$. Since $x(1-x)\le1/4$, the right side is at least $4R$. With $S^E=0$ the condition fails, and a consolute point that meets the premises must then be upper.

\subsection*{5. A model with a linear interaction parameter}

Now apply the criterion to the Gibbs energy of mixing
\begin{equation}
\Delta G=RT\left[x\ln x+(1-x)\ln(1-x)\right]+\Omega\,x(1-x),\qquad \Omega=a+bT, \label{eq:model}
\end{equation}
where $a$ and $b$ depend on neither $x$ nor $T$. The full $G$ differs from $\Delta G$ by a term linear in $x$, so both have the same second and higher derivatives with respect to $x$.

\textbf{Predict.} Which of the two constants, $a$ or $b$, appears in the enthalpy of mixing?

Use $\Delta S=-\partial\Delta G/\partial T$ and $\Delta H=\Delta G+T\Delta S$:
\begin{align}
\Delta S&=-R\left[x\ln x+(1-x)\ln(1-x)\right]-b\,x(1-x), \label{eq:ds}\\
\Delta H&=a\,x(1-x). \label{eq:dh}
\end{align}
The logarithms and the terms in $b$ cancel in $\Delta H$. Hence $H_{xx}=-2a$.

The derivatives of $G$ with respect to composition are
\begin{align}
G_{xx}&=\frac{RT}{x(1-x)}-2(a+bT), \label{eq:gxx}\\
G_{xxx}&=RT\,\frac{2x-1}{x^2(1-x)^2}, \label{eq:gxxx}\\
G_{xxxx}&=2RT\left[\frac1{x^3}+\frac1{(1-x)^3}\right]. \label{eq:gxxxx}
\end{align}
The third derivative vanishes at $x=1/2$ and nowhere else in the range, so $x_c=1/2$. The fourth derivative is positive, as premise 2 requires. At $x=1/2$ the condition $G_{xx}=0$ reads $4RT_c-2a-2bT_c=0$, or
\begin{equation}
T_c=\frac{a}{2R-b}. \label{eq:modeltc}
\end{equation}
Equation \eqref{eq:tc} gives the same result: $S_{xx}=2b-4R$ at $x=1/2$, and $-2a/(2b-4R)=a/(2R-b)$.

\textbf{Predict.} Which signs of $a$ and $2R-b$ are allowed?

An absolute temperature is positive, so numerator and denominator must have the same sign. Together with $H_{xx}=-2a$ this leaves two cases:
\begin{itemize}
\item $a>0$ and $b<2R$: then $H_{xx}<0$, and the point is upper;
\item $a<0$ and $b>2R$: then $H_{xx}>0$, and the point is lower.
\end{itemize}
If $a$ and $2R-b$ have opposite signs, or if exactly one of them is zero, no positive $T_c$ exists. If both are zero, $G_{xx}$ vanishes at $x=1/2$ for every $T$. Then $G_{xxT}=0$, and premise 3 excludes the case.

The spinodal of the model confirms the classification. Setting \eqref{eq:gxx} to zero and solving for $T$ gives
\begin{equation}
T_s(x)=\frac{2a\,x(1-x)}{R-2b\,x(1-x)},\qquad T_s''(1/2)=-\frac{16RT_c^2}{a}. \label{eq:modelspin}
\end{equation}
The general formula \eqref{eq:shape} agrees, since $G_{xxxx}=32RT_c$ and $H_{xx}=-2a$ at the consolute point. The spinodal has a maximum there for $a>0$ and a minimum for $a<0$.

\subsection*{6. The miscibility gap turned over}

The spinodal marks the limit of local stability. The compositions of two phases in equilibrium follow from a common tangent to $\Delta G$. Introduce
\begin{equation}
w=\frac{\Omega}{RT},\qquad m=1-2x, \label{eq:wm}
\end{equation}
so that $x=(1-m)/2$ and $x(1-x)=(1-m^2)/4$. With $f=\Delta G/(RT)$, differentiation with respect to $m$ gives
\begin{equation}
f'(m)=\operatorname{artanh}m-\frac{w\,m}{2},\qquad f''(m)=\frac1{1-m^2}-\frac w2. \label{eq:fprime}
\end{equation}

\textbf{Predict.} For which values of $w$ does the mixture have a gap?

If $w\le2$, then $f''>0$ for every $m\neq0$. The function is strictly convex, and one phase is stable at every composition. If $w>2$, the nonzero solutions of $f'=0$ satisfy
\begin{equation}
w=\frac{2\operatorname{artanh}m}{m}=2\left(1+\frac{m^2}{3}+\frac{m^4}{5}+\cdots\right). \label{eq:binodal}
\end{equation}
For $0<m<1$ the right side rises continuously from 2 without bound, so there is one positive solution $m_b$. Between $0$ and $m_b$ the slope $f'$ is negative, and beyond $m_b$ it is positive. Because $f$ is even in $m$, it has two equally deep minima, at $m_b$ and $-m_b$. The horizontal line through them touches the curve at both points and lies below it elsewhere. It is the common tangent, and the coexisting compositions are $x=(1\mp m_b)/2$.

It remains to see how $w$ varies with temperature. Equation \eqref{eq:modeltc} gives $b=2R-a/T_c$, and therefore
\begin{equation}
w=\frac bR+\frac a{RT}=2+\frac aR\left(\frac1T-\frac1{T_c}\right). \label{eq:w}
\end{equation}

\textbf{Predict.} Take $a<0$. Is $w>2$ above or below $T_c$?

The bracket in \eqref{eq:w} is negative above $T_c$, and its product with a negative $a$ is positive. The gap thus lies above $T_c$, and since $w$ increases with $T$, equation \eqref{eq:binodal} shows that the gap widens on heating. For $a>0$ it lies below $T_c$ and widens on cooling. The change of sign turns the gap over, in agreement with \eqref{eq:criterion}.

\subsection*{7. Numerical illustration: a model of water and 2-butoxyethanol}

Let $x$ be the mole fraction of 2-butoxyethanol in a model mixture with water that obeys \eqref{eq:model}. Two parameters are assumed: a consolute temperature $T_c=322\,\mathrm{K}$ and an enthalpy parameter $a=-10\,\mathrm{kJ\,mol^{-1}}$. The critical composition $x_c=1/2$ follows from the symmetric form of the model. All results below belong to this model.

\textbf{Predict.} Before any arithmetic, is the point upper or lower?

Since $a<0$, the enthalpy curvature is positive:
\begin{equation}
H_{xx}=-2a=20.0\,\mathrm{kJ\,mol^{-1}}.
\end{equation}
The point is lower. The temperature coefficient that places it at the assumed $T_c$ is
\begin{equation}
b=2R-\frac{a}{T_c}=47.7\,\mathrm{J\,mol^{-1}\,K^{-1}},
\end{equation}
which exceeds $2R=16.6\,\mathrm{J\,mol^{-1}\,K^{-1}}$, as the lower case demands. Equation \eqref{eq:key} gives the rate at which heating changes the curvature,
\begin{equation}
G_{xxT}=-\frac{H_{xx}}{T_c}=-62.1\,\mathrm{J\,mol^{-1}\,K^{-1}}.
\end{equation}

Now compare temperatures $10\,\mathrm{K}$ below and above $T_c$. At $x=1/2$, equations \eqref{eq:gxx} and \eqref{eq:modeltc} combine to
\begin{equation}
G_{xx}(1/2,T)=\frac{2a\,(T-T_c)}{T_c}.
\end{equation}
At $312\,\mathrm{K}$ this is $621\,\mathrm{J\,mol^{-1}}$, and at $332\,\mathrm{K}$ it is $-621\,\mathrm{J\,mol^{-1}}$. The equimolar mixture is stable at the lower temperature and unstable at the higher one.

\textbf{Predict.} Into which phases does it split at the higher temperature?

Equation \eqref{eq:w} gives $w=2.113$, which is greater than 2. Solving \eqref{eq:binodal} numerically gives $m_b=0.391$, so the coexisting phases have
\begin{equation}
x=0.304\qquad\text{and}\qquad x=0.696.
\end{equation}
Their compositions lie symmetrically about $1/2$, so an equimolar mixture forms equal molar amounts of the two phases. Heating through $T_c$ has unmixed the model liquid, as $H_{xx}>0$ requires.